# Margin comments on the Zumbach–Maschke equidensity basis: limits and scaling

**1. At the map.** Let $N$ electrons occupy the region $0\le x,y<L$, $z>0$, periodic in $x$ and $y$. Take the density $n$ and its marginals $n_2(x,y)=\int n\,dz$ and $n_1(x)=\int n_2\,dy$ to be smooth and positive. Define

$$f_x=\frac{2\pi}{N}\int_0^x n_1\,dx',\qquad f_y=\frac{2\pi}{n_1(x)}\int_0^y n_2(x,y')\,dy',\qquad f_z=\frac{2\pi}{n_2(x,y)}\int_0^z n(x,y,z')\,dz'.$$

The Jacobian matrix is triangular, so its determinant is the product of the diagonal entries:

$$J=(2\pi)^3\,\frac{n_1}{N}\,\frac{n_2}{n_1}\,\frac{n}{n_2}=(2\pi)^3\frac nN .$$

Each component rises strictly from $0$ to $2\pi$ in its own variable. Solving for $x$, $y$ and $z$ in turn therefore inverts the map on the interior of the cube $[0,2\pi]^3$.

**2. At "orthonormal and complete".** The substitution $d^3f=J\,d^3r$ shows that $G(\mathbf f)\mapsto\sqrt J\,G(\mathbf f(\mathbf r))$ preserves scalar products. It is invertible because $\mathbf f$ is invertible and $J>0$, so it is unitary. It carries the Fourier basis $(2\pi)^{-3/2}e^{i\mathbf k\cdot\mathbf f}$ of the cube into

$$\phi_{\mathbf k}=\sqrt{n/N}\;e^{i\mathbf k\cdot\mathbf f},\qquad \mathbf k\in\mathbb Z^3,$$

which is thus orthonormal and complete. A shift by $L$ in $x$ or $y$ adds $2\pi$ to one component of $\mathbf f$, so the orbitals are periodic.

**3. At the kinetic energy.** Take a diagonal mass tensor with $m_x=m_y=m$ and normal mass $m_z$. Amplitude and phase are real, so $|\partial_j\phi_{\mathbf k}|^2$ has no cross term, and

$$t_{\mathbf k}=\frac{T_W}{N}+\sum_j\frac{\hbar^2}{2m_jN}\int n\,[\partial_j(\mathbf k\cdot\mathbf f)]^2\,d^3r,\qquad T_W=\sum_j\frac{\hbar^2}{8m_j}\int\frac{(\partial_jn)^2}{n}\,d^3r .$$

For $\hbar=m_j=1$ the second term, called the phase energy below, is $(1/2N)\int n|\nabla(\mathbf k\cdot\mathbf f)|^2d^3r$.

Let each orbital hold up to $g$ electrons, counting spin and valley. Every electron contributes $n/N$, so any determinant of $N$ such states has density $n$. The constrained minimum $T_s[n]$ of the kinetic energy over antisymmetric states then obeys

$$T_W\le T_s\le\sum_{\rm occ}t_{\mathbf k},$$

where the left side is the Hoffmann-Ostenhof inequality.

**4. At the inversion layer.** Assume the model density

$$n=n_0\,w(x)\,\rho(z),\qquad w=1+a\cos qx,\qquad \rho=\tfrac12b^3z^2e^{-bz},$$

with $0<a<1$, $n_0=N/L^2$, and $L$ a multiple of the period $\lambda=2\pi/q$. The mean depth is $3/b$. The map separates:

$$f_x=\frac{2\pi}{L}\Big(x+\frac aq\sin qx\Big),\qquad f_y=\frac{2\pi y}{L},\qquad f_z=2\pi\Big[1-e^{-bz}\big(1+bz+\tfrac12b^2z^2\big)\Big].$$

With $\langle\cdot\rangle$ the in-plane average, the required integrals are

$$M\equiv\langle w^3\rangle=1+\tfrac32a^2,\qquad \Big\langle\frac{w'^2}{w}\Big\rangle=q^2\big(1-\sqrt{1-a^2}\big),$$

$$\int\rho^3dz=\frac{10\,b^2}{243},\qquad\int\frac{\rho'^2}{\rho}dz=b^2 .$$

Writing $\mathbf K=2\pi(k_x,k_y)/L$ gives

$$t_{\mathbf k}=\frac{\hbar^2b^2}{8m_z}+t_W+\frac{\hbar^2}{2m}\big(MK_x^2+K_y^2\big)+\Delta\,k_z^2,$$

$$t_W=\frac{\hbar^2q^2}{8m}\big(1-\sqrt{1-a^2}\big),\qquad\Delta=\frac{20\pi^2}{243}\,\frac{\hbar^2b^2}{m_z}.$$

**5. At the choice of occupied orbitals.** Define $k_F^2=4\pi n_0/g$ and $E_F=\hbar^2k_F^2/2m$. The scaling $n\to\gamma^3n(\gamma\mathbf r)$, $L\to L/\gamma$ turns the map into $\mathbf f(\gamma\mathbf r)$ and multiplies every $t_{\mathbf k}$ by $\gamma^2$. It leaves four parameters unchanged:

$$a,\qquad\eta=\frac{q}{2k_F},\qquad\zeta=\frac{E_F\sqrt M}{\Delta},\qquad k_FL .$$

The last fixes the number of filled orbitals, $N/g=(k_FL)^2/4\pi$. For $N\le g$ all electrons fit into $\mathbf k=0$, the two bounds of comment 3 coincide, and $T_s=T_W$. For $N\gg g$ the sum over $\mathbf K$ becomes an integral. This replacement misplaces a boundary strip of width of order $2\pi/L$, a relative error at most of order $1/(k_FL)$. From here on, $L\to\infty$ with the other parameters fixed.

Fill the sheet $k_z=0$. The area-preserving substitution $K_x=M^{-1/4}P_x$, $K_y=M^{1/4}P_y$ turns $MK_x^2+K_y^2$ into $\sqrt M\,P^2$. The lowest states fill the disc $P\le k_F$, an ellipse in $\mathbf K$, on which the mean of $P^2$ is $k_F^2/2$. The in-plane kinetic energy per electron is therefore

$$\frac{t_\parallel}{E_F}=\frac12\sqrt{1+\tfrac32a^2}+\eta^2\big(1-\sqrt{1-a^2}\big).\tag{1}$$

The first term is the phase energy and the second is $t_W/E_F$.

**6. At weak and at deep modulation.** For $a\to0$, equation (1) expands as

$$\frac{t_\parallel}{E_F}=\frac12+\Big(\frac38+\frac{\eta^2}{2}\Big)a^2+\Big(\frac{\eta^2}{8}-\frac9{64}\Big)a^4+O(a^6).\tag{2}$$

Odd powers are absent because $a\to-a$ is a translation by half a period. For $\delta=1-a\to0$,

$$\frac{t_\parallel}{E_F}=\frac12\sqrt{\frac52}+\eta^2-\eta^2\sqrt{2\delta}-\frac3{10}\sqrt{\frac52}\;\delta+O(\delta^{3/2}).$$

The energy stays finite as the density minima close to zero. Its slope with respect to $a$ diverges as $\delta^{-1/2}$, and the divergence comes from $t_W$.

**7. At long and at short periods.** Equation (1) is linear in $\eta^2$ and has two crossovers. The term $t_W$ equals the increase of the phase energy over $E_F/2$ at

$$\eta_1^2=\frac{\sqrt M-1}{2\big(1-\sqrt{1-a^2}\big)}=\frac34-\frac{15}{32}a^2+O(a^4).$$

It equals the whole phase energy at

$$\eta_2^2=\frac{\sqrt M}{2\big(1-\sqrt{1-a^2}\big)}=\frac1{a^2}+\frac12+O(a^2).$$

For $\eta\ll\eta_1$ the cost of the modulation is independent of the period, up to a relative correction $\eta^2/\eta_1^2$. For $\eta\gg\eta_2$ the energy scales as $\lambda^{-2}$, since $t_\parallel=t_W(1+\eta_2^2/\eta^2)$.

Let $t_s$ be the constrained minimum per electron of the two-dimensional problem with density $n_0w$. The bounds $t_W\le t_s\le t_\parallel$ give

$$1\le\frac{t_\parallel}{t_s}\le1+\frac{\eta_2^2}{\eta^2}.$$

The determinant thus reaches the minimum, in ratio, as $\eta\to\infty$ at any fixed amplitude.

**8. At the gap between bound and minimum.** Take $a\to0$ at fixed $\eta$. A weak potential $V$ of wave number $q$ changes the areal density of the noninteracting gas at zero temperature by $\delta n=-(n_0/E_F)FV$. The two-dimensional Lindhard function is

$$F=1\quad(\eta\le1),\qquad F=1-\sqrt{1-\eta^{-2}}\quad(\eta>1).$$

The Euler equation $\delta T_s/\delta n=\text{const}-V$ then gives a second-order energy per area of $E_F\langle\delta n^2\rangle/(2n_0F)$. With $\delta n=n_0a\cos qx$, this is $t_s-E_F/2=a^2E_F/4F$. Dividing the $a^2$ term of (2) by it yields

$$R(\eta)=\lim_{a\to0}\frac{t_\parallel-E_F/2}{t_s-E_F/2}=\Big(\frac32+2\eta^2\Big)F .$$

The ratio rises from $3/2$ at $\eta\to0$ to $7/2$ at $\eta=1$. Beyond that point

$$R=\frac{2+\frac32\eta^{-2}}{1+\sqrt{1-\eta^{-2}}}=1+\frac1{\eta^2}+\frac5{16\eta^4}+O(\eta^{-6}).$$

The numerator falls and the denominator rises with $\eta$, so the maximum lies at $q=2k_F$. Although $R\to1$, the difference $t_\parallel-t_s$ at order $a^2$ tends to $a^2E_F/2$.

The factor $3/2$ follows from the shape of the local momentum distribution. The local wave vectors $(wK_x,K_y)$ fill an ellipse of axis ratio $r=w/\sqrt M$. A disc of equal area has energy $wE_F/2$ per electron, and the ellipse has $(r+1/r)/2$ times as much. Averaging with weight $w$ gives $(E_F/2)(1+a^2/2)$ for the discs and $(E_F/2)\sqrt M$ for the ellipses. The difference, $a^2E_F/8+O(a^4)$, is the whole second-order gap at $\eta\to0$.

**9. At thin and at thick layers.** Now admit all $k_z$ and fill the orbitals up to a phase energy $\mu$. An occupied sheet holds the fraction $(\mu-\Delta k_z^2)/(E_F\sqrt M)$ of the electrons, with mean phase energy $(\mu+\Delta k_z^2)/2$. Let the sheets $|k_z|\le\ell$ be occupied and put $p=\ell+\frac12$. The sums over them are

$$S_2=\sum k_z^2=\frac{p(4p^2-1)}6,\qquad S_4=\sum k_z^4=\frac{p(4p^2-1)(12p^2-7)}{120}.$$

The fractions add to one, so $\mu/\Delta=(\zeta+S_2)/2p$. The phase energy per electron is

$$t_{\rm ph}=\frac{\Delta}{2\zeta}\left[\frac{(\zeta+S_2)^2}{2p}-S_4\right].$$

For $\zeta\le1$ a single sheet is occupied and $t_{\rm ph}=E_F\sqrt M/2$, as in (1), with no thickness correction. The sheets $k_z=\pm1$ open at $\zeta=1$ and the next pair at $\zeta=10$. Between these values

$$t_{\rm ph}=\frac{E_F\sqrt M}{2}\left[1-\frac23\Big(1-\frac1\zeta\Big)^2\right].$$

For $\zeta\gg1$ put $s=(3\zeta/4)^{1/3}$ and $d=s-p$, which stays bounded. Expansion at fixed $d$ gives

$$t_{\rm ph}=\frac35\Delta s^2\left[1-\frac{5\,d\,(1-4d^2)}{9\,\zeta}+O(\zeta^{-4/3})\right].$$

The correction oscillates as successive sheets open. The crossover at $\zeta=1$ separates the two-dimensional law $t_{\rm ph}\propto n_0$ from the approach to the three-dimensional law $t_{\rm ph}\propto(n_0b)^{2/3}$.

**10. At the order of the coordinates.** Return to $k_z=0$ and turn the modulation to $w=1+a\cos\mathbf q\cdot\mathbf r$, with $q_x$ and $q_y$ nonzero multiples of $2\pi/L$ and fixed ratio $\tau=q_x/q_y$. The marginal $n_1$ is now constant, so $f_x=2\pi x/L$ and $f_y=2\pi v/L$, where

$$v=y+\frac a{q_y}\big[\sin\mathbf q\cdot\mathbf r-\sin q_xx\big].$$

Its derivatives are $\partial_yv=w$ and $\partial_xv=a\tau(\cos\mathbf q\cdot\mathbf r-\cos q_xx)$. The two cosine arguments are independent and uniformly distributed over the cell, which gives

$$\big\langle w\,|\nabla(K_xx+K_yv)|^2\big\rangle=K_x^2+a^2\tau K_xK_y+(M+a^2\tau^2)K_y^2 .$$

The determinant of this form is $M+a^2\tau^2(1-a^2/4)$. It replaces $M$ in the area-preserving argument of comment 5:

$$t_\parallel=t_W+\frac{E_F\sqrt M}{2}\sqrt{1+\frac{\tau^2}{\tau_c^2}},\qquad\tau_c^2=\frac{M}{a^2(1-a^2/4)}.$$

For $|\tau|\ll\tau_c$ the phase energy exceeds its aligned value by the fraction $\tau^2/2\tau_c^2$. For $|\tau|\gg\tau_c$ it is $|\tau|/\tau_c+\tau_c/2|\tau|+\dots$ times that value. It grows without bound as $q_y\to0$, although equation (1) holds at $q_y=0$ itself. Exchanging the order of $x$ and $y$ in the map replaces $\tau$ by $1/\tau$, so the order with $|\tau|\le1$ gives the lower energy.

**11. At the numbers.** For a model silicon inversion layer, assume $m$ = 0.2 $m_e$, $m_z$ = 0.9 $m_e$ and $g$ = 4. Take $n_0$ = 10¹² cm$^{-2}$ and $a$ = 0.5. The static dielectric constant is the compiled value $\varepsilon$ = 11.7 (Ioffe Institute). All results below belong to this model.

To fix $b$, assume an unmodulated layer with no other charge in the silicon and no field at large depth. In SI units the field has magnitude $(en_0/\varepsilon\varepsilon_0)(1-f_z/2\pi)$, and its energy per electron is $33e^2n_0/(32\varepsilon\varepsilon_0b)$. Minimising the sum of this and $\hbar^2b^2/8m_z$ gives

$$b^3=\frac{33\,m_ze^2n_0}{8\,\varepsilon\varepsilon_0\hbar^2}.$$

Keep this $b$ for the modulated layer. At fixed $a$ and $\lambda$, then, $\zeta\propto n_0^{1/3}$ and $\eta\propto n_0^{-1/2}$.

The scales are $k_F$ = 0.177 nm$^{-1}$, $E_F$ = 5.98 meV and $\Delta$ = 56.9 meV, with a mean depth of 3.30 nm. They give $\zeta$ = 0.123, so the single-sheet filling is the lowest. At the same $n_0$, the profile would have to widen to a mean depth of 9.39 nm to reach $\zeta=1$.

For the aligned modulation the phase energy is 3.51 meV at every period, which is 0.516 meV above $E_F/2$. The table lists $t_W$ and $t_\parallel$ at the stated amplitude, and the weak-modulation ratio $R$.

| $\lambda$ (nm) | $\eta$ | $t_W$ (meV) | $t_\parallel$ (meV) | $R$ |
|---|---|---|---|---|
| 200 | 0.0886 | 0.00630 | 3.52 | 1.52 |
| 50 | 0.354 | 0.101 | 3.61 | 1.75 |
| 20 | 0.886 | 0.630 | 4.14 | 3.07 |
| 5 | 3.54 | 10.1 | 13.6 | 1.08 |

The crossover $\eta_1$ lies at $\lambda$ = 22.1 nm, the maximum of $R$ at 17.7 nm, and $\eta_2$ at 8.47 nm. In the first two rows the phase energy supplies most of the cost of the modulation. In the last row $t_W$ exceeds the whole phase energy, and comment 7 limits $t_\parallel/t_s$ to at most 1.35.

The orientation crossover is $\tau_c$ = 2.42. A modulation along the diagonal of the cell, $|\tau|=1$, raises the phase energy from 3.51 meV to 3.80 meV at unchanged amplitude and period.